# Electron inelastic mean free path from the loss function and self-energy, part 2

An electron of wavevector $k$ and energy $E=k^2/2>E_F=k_F^2/2$ crosses a homogeneous, isotropic electron system at zero temperature. Hartree atomic units are used ($\hbar=m=e=1$), with $\varepsilon_p=p^2/2$ and $v_q=4\pi/q^2$. The inverse inelastic mean free path, already proved from the golden rule, is

$$
\frac1\lambda=\frac{1}{\pi E}\int_0^{E-E_F}\!d\omega\int_{q_-}^{q_+}\frac{dq}{q}\,\mathrm{Im}\!\left[\frac{-1}{\epsilon(q,\omega)}\right],\qquad q_\pm=k\pm\sqrt{k^2-2\omega}.\tag{1}
$$

Still to be proved, on shell, is

$$
\frac1\lambda=-\frac{2\,\mathrm{Im}\,\Sigma(k,E)}{k}.\tag{2}
$$

The total rate, with $\lambda=k\tau$, is

$$
\frac1\tau=2\pi\int\!\frac{d^3q}{(2\pi)^3}\,v_q^2\,S(q,x)\,\theta(\varepsilon_{\mathbf k-\mathbf q}-E_F),\qquad x=E-\varepsilon_{\mathbf k-\mathbf q},\tag{3}
$$

where the step function was inserted by hand and

$$
S(q,\omega)=\frac1V\sum_n|\langle n|\rho^\dagger_{\mathbf q}|0\rangle|^2\,\delta(\omega-\omega_{n0})
$$

contains the medium's volume $V$, density operator $\rho_{\mathbf q}$, ground state $|0\rangle$ and excited states $|n\rangle$ of excitation energy $\omega_{n0}$. An external potential energy $\phi$ induces the density $\delta n=\chi\phi$, with $1/\epsilon=1+v_q\chi$, $\eta\to0^+$ and

$$
\chi(q,\omega)=\int_0^\infty\!d\omega'\,S(q,\omega')\left[\frac1{\omega-\omega'+i\eta}-\frac1{\omega+\omega'+i\eta}\right].\tag{4}
$$

The loss function $L=\mathrm{Im}(-1/\epsilon)$ obeys

$$
L(q,\omega)=\pi v_qS(q,\omega)\quad(\omega>0),\tag{5}
$$

$$
\frac1\tau=\int\!\frac{d^3q}{(2\pi)^3}\,2v_q\,L(q,x)\,\theta(x)\,\theta(E-x-E_F),\tag{6}
$$

$$
\frac1\tau=\frac2{\pi k}\int_0^{E-E_F}\!d\omega\int_{q_-}^{q_+}\frac{dq}q\,L(q,\omega).\tag{7}
$$

At fixed $q$, $\omega$ runs up to $\omega_{\max}(q)=\min(kq-q^2/2,\,E-E_F)$; $\mu$ is the cosine of the angle between $\mathbf q$ and $\mathbf k$.

In $\Sigma=iG_0W$, $G_0(\mathbf p,\nu)=1/(\nu-\varepsilon_p+is\eta)$, with $s=+1$ for empty and $s=-1$ for occupied states (in $e^{-2\kappa s}$ below, $s$ is path length). The bare part of $W=v_q/\epsilon$ gives a real exchange energy. The rest, $W_c=v_q(1/\epsilon-1)$, has the time-ordered form $W_c^T$ with $\mathrm{Im}\,W_c^T(\omega)=-v_qL(q,|\omega|)$. Its frequency integral $K$ for one intermediate state, to be integrated over $d^3q/(2\pi)^3$, satisfies

$$
\mathrm{Im}\,K=\frac1{2\pi}P\!\int\!d\omega'\frac{\mathrm{Re}\,W_c(\omega')}{x-\omega'}+\frac s2\,\mathrm{Im}\,W_c^T(x).\tag{8}
$$

The Kramers–Kronig relation makes the first term $\tfrac12\mathrm{sgn}(x)\,\mathrm{Im}\,W_c^T(x)$, so the sum is

$$
\mathrm{Im}\,K=\tfrac12\,[\mathrm{sgn}(x)+s]\;\mathrm{Im}\,W_c^T(x)=\begin{cases}-\theta(x)\,v_qL(q,x)&\text{empty},\\[2pt]+\theta(-x)\,v_qL(q,-x)&\text{occupied.}\end{cases}
$$

For $E>E_F$ an occupied state has $x=E-\varepsilon_{\mathbf k-\mathbf q}>0$, so the second line vanishes; it describes the decay of a hole when $E<E_F$, where the time-ordered $\mathrm{Im}\,\Sigma$ is positive. What remains is

$$
\mathrm{Im}\,\Sigma(k,E)=-\int\!\frac{d^3q}{(2\pi)^3}\,v_qL(q,x)\,\theta(x)\,\theta(\varepsilon_{\mathbf k-\mathbf q}-E_F).\tag{9}
$$

The Pauli factor inserted by hand in (3) has come out of the pole structure of $G_0$. For $E=k^2/2$ the integrand of (9) is that of (6) times $-\tfrac12$, so $1/\tau=-2\,\mathrm{Im}\,\Sigma$, and division by $k$ gives (2). The factor 2 has a plain meaning: an amplitude $e^{-iEt}$ with $\mathrm{Im}\,E=\mathrm{Im}\,\Sigma$ decays as $e^{-|\mathrm{Im}\Sigma|t}$ and the probability twice as fast. No property of $\epsilon$ beyond (4) was used, so the equivalence holds for any causal test-charge $\epsilon$ and is not restricted to the random-phase approximation (RPA). Off shell, for $E\neq k^2/2$, equation (9) still holds but $x=E-k^2/2+kq\mu-q^2/2$, and the limits $q_\pm$ of (1) change.

The true quasiparticle is a solution of the Dyson equation $z-k^2/2-\Sigma(k,z)=0$, with $\Sigma$ continued from the upper half plane. Write $\Sigma=R-iI$ on the real axes, let $E_0(k)$ solve $E_0=k^2/2+R(k,E_0)$, and work to first order in $I$. At real $k$, put $z=E_0-i\Gamma/2$ and expand: $-\tfrac i2\Gamma(1-\partial_ER)+iI=0$, so $\Gamma=2ZI$ with $Z=(1-\partial_ER)^{-1}$. Differentiating the equation for $E_0$ gives $(1-\partial_ER)\,dE_0=(k+\partial_kR)\,dk$, so the group velocity is $v_g=Z(k+\partial_kR)$. At real energy $E_0$, which is the situation of a beam entering a solid, put $k\to k+i\kappa$: $-i\kappa(k+\partial_kR)+iI=0$, and the intensity falls as $e^{-2\kappa s}$. Both descriptions give

$$
\frac1\lambda=\frac\Gamma{v_g}=2\kappa=\frac{-2\,\mathrm{Im}\,\Sigma(k,E_0)}{k+\partial_k\mathrm{Re}\,\Sigma}.\tag{10}
$$

The factor $Z$ multiplies the decay rate and the velocity alike, and cancels. Dividing $2ZI$ by the free velocity $k$ is inconsistent. With the free $G_0$, $I$ vanishes at $E_F$ while the pole at $k_F$ lies at $E_F+R$, so before (10) is used near the Fermi level the energies in $G_0$ must be shifted by a constant that makes the two coincide. Equation (10) reduces to (2) when $\partial_kR\ll k$ and when the remaining shift of the pole from the energy of $G_0$ changes $I$ little, and the expansion needs $\kappa\ll k$, that is $k\lambda\gg1$, together with a $\Sigma$ that is nearly linear over the shifts $\Gamma$ in energy and $\kappa$ in wavevector. The algebra was checked by solving the Dyson equation numerically for complex $z$ and for complex $k$ with the chosen functions $R=-0.4/(1+k^2)-0.25\sin E+0.05kE$ and $I=10^{-3}(1+0.1kE)$ at $k=2$. This gave $E_0=1.867710$ Ha, $Z=1.209398$, $v_g=2.609138$ and $\Gamma=3.322318\times10^{-3}$ Ha, and $2\kappa$, $\Gamma/v_g$ and the right side of (10) all equal $1.273339\times10^{-3}$ bohr$^{-1}$. These functions are not tied by a Kramers–Kronig relation and are not a physical self-energy; they test only the cancellation.

Both (1) and (2) omit vertex corrections. The secondary electron knocked out of the Fermi sea is indistinguishable from the probe, and for parallel spins the direct and exchanged amplitudes interfere. This matters when the two outgoing electrons have comparable momenta, hence near $E_F$ and for losses comparable with $E$. Cutting $\omega$ at $(E-E_F)/2$ to imitate indistinguishability gives a formula that is no longer equal to (2). In a crystal $\epsilon^{-1}$ becomes a matrix in reciprocal-lattice vectors and the probe states are Bloch waves; near a surface the loss function depends on position; phonons and finite temperature add channels; at several keV the kinematics need relativistic correction. Finally, $\lambda$ is measured along the path and is not the attenuation length of a signal with depth, which also depends on elastic deflection and on the direction of emission.

A concrete $\epsilon$ is supplied by the RPA, in which the electrons respond as free particles to the total potential: $\delta n=\chi_0\phi_{\rm tot}$ and $\phi_{\rm tot}=\phi+v_q\delta n$, so $\epsilon=\phi/\phi_{\rm tot}=1-v_q\chi_0$. For free electrons the states in (4) are pairs $\mathbf p\to\mathbf p+\mathbf q$ with unit matrix element, energy $\Delta=\mathbf p\cdot\mathbf q+q^2/2$ and two spin directions. For $z$ in the upper half plane and occupations $n_{\mathbf p}$,

$$
\chi_0=2\int\!\frac{d^3p}{(2\pi)^3}\,n_{\mathbf p}(1-n_{\mathbf p+\mathbf q})\left[\frac1{z-\Delta}-\frac1{z+\Delta}\right].
$$

The term with $n_{\mathbf p}n_{\mathbf p+\mathbf q}$ vanishes: under $\mathbf p\to-\mathbf p-\mathbf q$ this product is unchanged, $\Delta\to-\Delta$, and the bracket changes sign. Slice the Fermi sphere at $p_z=k_Ft$ along $\mathbf q$, with slice area $\pi k_F^2(1-t^2)$, and set $u=z/qk_F$ and $y=q/2k_F$, so that $\Delta=qk_F(t+y)$. Replacing $t\to-t$ in the second term,

$$
\chi_0=\frac{k_F^2}{4\pi^2q}\int_{-1}^1\!dt\,(1-t^2)\left[\frac1{u-y-t}-\frac1{u+y-t}\right].
$$

The identity $1-t^2=(1-a^2)+(a-t)(a+t)$ gives $\int_{-1}^1(1-t^2)/(a-t)\,dt=g(a)$, and the Lindhard function follows:

$$
\epsilon(q,z)=1+\frac{k_F^2}{\pi q^3}\,[\,g(u+y)-g(u-y)\,],\qquad g(a)=(1-a^2)\ln\frac{a+1}{a-1}+2a.\tag{11}
$$

From the integral, $\mathrm{Im}\,g(a+i0)=-\pi(1-a^2)$ for $|a|<1$ and zero otherwise. For $\omega<qk_F-q^2/2$ both arguments lie inside, and $\mathrm{Im}\,\epsilon=(k_F^2/q^3)[(u+y)^2-(u-y)^2]=(k_F^2/q^3)\,4uy=2\omega/q^3$. For $|qk_F-q^2/2|<\omega<\omega_+=qk_F+q^2/2$ only $u-y$ does, and $\mathrm{Im}\,\epsilon=(k_F^2/q^3)[1-(u-y)^2]$. Elsewhere $\mathrm{Im}\,\epsilon=0$. For $q>k+k_F$ the lower edge $q^2/2-qk_F$ exceeds $kq-q^2/2$, so pairs contribute only up to $q=k+k_F$.

For large $a$ the integral gives $g\to\tfrac43a^{-1}$, so $g(u+y)-g(u-y)\to-8y/3u^2$ and $\epsilon\to1-\omega_p^2/z^2$ with $\omega_p^2=4k_F^3/3\pi=4\pi n$, where $n=k_F^3/3\pi^2$ is the density. Then $1/\epsilon-1\to\omega_p^2/z^2$, while (4) gives $v_q\chi\to2v_q\int\omega S\,d\omega/z^2$; with (5) this is the f-sum rule $\int_0^\infty\omega L\,d\omega=\pi\omega_p^2/2$. Above $\omega_+$ the bracket $2\Delta/(\omega^2-\Delta^2)$ is positive and decreasing in $\omega$, so $\epsilon$ is real and rises monotonically to 1. It has exactly one zero $\omega_{\rm pl}(q)$ if it is negative at the edge. There $u-y=1$, $g(1)=2$ and $u+y=1+q/k_F$, so the plasmon exists for $q<q_c$, where $1+(k_F^2/\pi q_c^3)[g(1+q_c/k_F)-2]=0$. Near the zero $\epsilon\simeq(\partial_\omega\epsilon)(\omega-\omega_{\rm pl}+i\eta)$, and

$$
L=\frac{\pi}{\partial_\omega\epsilon}\,\delta(\omega-\omega_{\rm pl})+\left.\frac{\mathrm{Im}\,\epsilon}{|\epsilon|^2}\right|_{\rm pairs},
$$

where $\partial_\omega\epsilon$ follows from $g'(a)=4-2a\ln[(a+1)/(a-1)]$. The plasmon sits where $\mathrm{Im}\,\epsilon=0$, so evaluating $\mathrm{Im}\,\epsilon/|\epsilon|^2$ on a real grid loses it entirely. Emission needs $\omega_{\rm pl}\le kq-q^2/2$, so the threshold wavevector is the minimum over $q$ of $\omega_{\rm pl}/q+q/2$. Pauli blocking adds no condition: $kq-q^2/2\ge\omega_{\rm pl}>qk_F+q^2/2$ implies $q<k-k_F$, where $kq-q^2/2$ is the smaller entry of $\omega_{\max}$.

Two limits follow. For $D=E-E_F\ll E_F$, one has $k\to k_F$, $q_-\to0$ and $q_+\to2k_F$; nearly all of this range has $\mathrm{Im}\,\epsilon=2\omega/q^3$, and $|\epsilon|^2\to\epsilon(q,0)^2$. Since $\int_0^D2\omega\,d\omega=D^2$, equation (7) becomes

$$
\frac1\tau\to\frac{2D^2}{\pi k_F}J,\qquad J=\int_0^{2k_F}\frac{dq}{q^4\epsilon(q,0)^2}.\tag{12}
$$

The integral converges at small $q$ only through screening: at $u=0$ and small $y$ the real part of $g(y)-g(-y)$ is $8y$, so $\epsilon(q,0)\to1+4k_F/\pi q^2$ and $q^4\epsilon^2$ stays finite. The $D^2$ law is the phase-space result of Fermi-liquid theory. For $E\gg\omega_p$, the small-$q$ form $\epsilon=1-\omega_p^2/\omega^2$ has $\partial_\omega\epsilon=2/\omega_p$ at its zero, the weight is $\pi\omega_p/2$, and $q_-\simeq\omega_p/k$. The plasmon part is then $(\omega_p/2E)\ln(q_ck/\omega_p)$ to logarithmic accuracy, so $\lambda$ grows roughly as $E/\ln E$.

For a worked example take the chosen density parameter $r_s=2.41$ bohr for a model electron gas of metallic density. Then $k_F=(9\pi/4)^{1/3}/r_s=0.79633$ bohr$^{-1}$, $E_F=0.31707$ Ha $=8.628$ eV and $\omega_p=(3/r_s^3)^{1/2}=0.46295$ Ha $=12.598$ eV, with 1 Ha $=27.2114$ eV, 1 bohr $=0.52918$ Å and a time unit of $0.024189$ fs. Root finding gives $q_c=0.62283$ bohr$^{-1}=0.7821\,k_F$, where the plasmon meets the continuum at 18.774 eV. The emission threshold is $k=1.40378$ bohr$^{-1}$, reached at $q=0.5681$ bohr$^{-1}$, or $E-E_F=18.183$ eV. It lies well above $\omega_p$, because momentum conservation lets a slow electron emit only a plasmon of large $q$, whose energy has dispersed upward: there $\omega_{\rm pl}=kq-q^2/2=17.31$ eV, and the remaining $0.87$ eV is the energy of the final electron above $E_F$.

The links of the derivation were tested numerically by independent routes. Equations (5) and (11) were checked at $q=0.4$ bohr$^{-1}$ by discretizing the pair states, diagonalizing the RPA eigenvalue problem among them, and building $S$ from the eigenvectors. At the complex frequency $0.3+0.1i$ Ha both routes give $\mathrm{Im}(-1/\epsilon)=0.34754259$; the highest eigenvalue and the zero of (11) are both $0.53631031$ Ha; and $\pi v_q$ times the strength of that state equals $\pi/\partial_\omega\epsilon=0.60898461$ Ha. The f-sum is $0.336659$ Ha$^2$ at this $q$, of which the pairs carry only $0.010054$, and again $0.336659$ Ha$^2$ at $q=1.2$ bohr$^{-1}$, where the pairs carry all of it; this is the value of $\pi\omega_p^2/2$.

The equivalence of (1) and (2) was tested with $\epsilon(q,\omega+i\gamma)$, $\gamma=0.1$ Ha, at $E-E_F=30$ eV, $k=1.68496$ bohr$^{-1}$. This broadened function does not conserve particle number locally and serves only as a smooth causal test case. Expression (8) was evaluated without the Kramers–Kronig relation, by Gauss quadrature of the principal value, for empty and occupied intermediate states with $q$ up to $2.5k$. The result is $\mathrm{Im}\,\Sigma=-0.1182148$ Ha, and with the unrounded $k$ this gives $-2\,\mathrm{Im}\,\Sigma/k=0.1403174$ bohr$^{-1}$. The double integral (1), the same integral in swapped order, and the rate (6) integrated over the length and direction of the final momentum each give $0.1403174$ bohr$^{-1}$. On states forbidden by energy conservation or by the Pauli principle the two terms of (8) cancel, the largest remainder of $\mathrm{Im}\,K/v_q$ being $1.1\times10^{-10}$.

For the unbroadened RPA take $E-E_F=100$ eV. Then $E=0.31707+100/27.2114=3.99200$ Ha, $k=\sqrt{2E}=2.8256$ bohr$^{-1}$ and $1/\pi E=0.079737$ Ha$^{-1}$. At $\omega=\omega_p$ the limits are $q_-=0.16889$ and $q_+=5.48231$ bohr$^{-1}$, and at the largest loss they are $k\mp k_F=2.02927$ and $3.62193$ bohr$^{-1}$. The plasmon line enters the allowed region at $q=0.17364$ bohr$^{-1}$, where its energy is 12.941 eV, and ends at $q_c$. Integrating $\pi/(q\,\partial_\omega\epsilon)$ over this window gives $0.77528$ Ha, and the double integral over the pair continuum gives $0.54927$ Ha. Hence

$$
\frac1\lambda=0.079737\times(0.77528+0.54927)=0.105616\ \text{bohr}^{-1}=0.19958\ \text{Å}^{-1},
$$

and $\lambda=5.010$ Å. By (2), $-\mathrm{Im}\,\Sigma=\tfrac12\times2.8256\times0.105616\times27.2114=4.060$ eV, and $\tau=0.024189/(2.8256\times0.105616)=0.0811$ fs. The same calculation at other energies gives the following values, the second and third columns being the plasmon and pair parts of $1/\lambda$.

| $E-E_F$ (eV) | plasmon (Å$^{-1}$) | pairs (Å$^{-1}$) | $\lambda$ (Å) | $-\mathrm{Im}\Sigma$ (eV) | $\tau$ (fs) |
|---|---|---|---|---|---|
| 2 | 0 | 0.00566 | 176.7 | 0.0360 | 9.136 |
| 10 | 0 | 0.06195 | 16.14 | 0.5219 | 0.6306 |
| 25 | 0.11607 | 0.17665 | 3.416 | 3.313 | 0.0993 |
| 50 | 0.14452 | 0.13865 | 3.532 | 4.232 | 0.0778 |
| 100 | 0.11682 | 0.08276 | 5.010 | 4.060 | 0.0811 |
| 300 | 0.06240 | 0.03084 | 10.725 | 3.197 | 0.1029 |
| 1000 | 0.02620 | 0.00961 | 27.92 | 2.220 | 0.1482 |

Each total was confirmed by a second method that makes no use of the pole weight: since $1-1/\epsilon$ is analytic above the real axis, $\int_0^{\omega_{\max}}L\,d\omega$ equals the imaginary part of its integral along a semicircle from 0 to $\omega_{\max}$ in the upper half plane. The totals agree to all five decimals printed, for instance $0.29272$ Å$^{-1}$ at 25 eV and $0.03582$ Å$^{-1}$ at 1000 eV.

Among the tabulated energies the shortest path occurs at 25 eV and the shortest lifetime at 50 eV; the two differ because $\lambda=k\tau$ contains the growing velocity. At 25 eV, above the plasmon threshold, the pair part still exceeds the plasmon part. It has risen from 0.06195 to 0.17665 Å$^{-1}$ between 10 and 25 eV. On a finer energy grid the shortest path is about 3.22 Å, near 32 eV. Among the tabulated energies the product $k\lambda$ is smallest at 25 eV, 10.1, against 26.8 at 100 eV and 454.3 at 1000 eV. The energy dependence of $\Sigma$ is the stricter condition: lowering $E$ at fixed $k$ by the on-shell value of $I$ (3.3 eV at 25 eV) reduces $I$ to 0.45 of that value at 25 eV, to 0.84 at 100 eV and to 0.95 at 1000 eV, so just above the plasmon threshold the first-order expansion behind (10) is not reliable. The step from (10) to (2) is a separate condition, on $\partial_kR/k$ and the shift to $E_0$, which $k\lambda$ does not measure, and it fails at low energy. In the RPA at this density $R(k_F,E_F)=-8.67$ eV, almost $-E_F$, so the alignment of the Fermi level is essential; on shell, $\partial_kR/k\approx0.35$ and $Z\approx0.73$ at 2 eV, against $0.05$ and $0.98$ at 100 eV. The table lists the on-shell values of (1) and (2). Near $E_F$ the denominator of (10) exceeds $k$ by about a third, and the quasiparticle rate $\Gamma=2ZI$ carries the factor $Z$ that the tabulated $1/\tau$ lacks. At the low end, $J=0.76188$ bohr$^3$, and for $D=0.02$ eV equation (12) gives $[2/(\pi\times0.79633)]\,(0.02/27.2114)^2\times0.76188=3.290\times10^{-7}$ per atomic time unit, against $3.282\times10^{-7}$ from the full integral (7). The law corresponds to $\tau D^2=29.41$ fs eV$^2$. At $D=2$ eV it would give one quarter of 29.41 fs, visibly below the computed 9.136 fs, because corrections of relative order $D/E_F$ are no longer small there.

## Table of computed values

```
input rs = 2.41 bohr; Hartree = 27.2114 eV, bohr = 0.52918 A, a.u. time = 0.024189 fs
kF = 0.79633 1/bohr, EF = 0.31707 Ha = 8.628 eV
omega_p = 0.46295 Ha = 12.598 eV
qc = 0.62283 1/bohr = 0.7821 kF, omega(qc) = 18.774 eV
plasmon threshold: k = 1.40378 1/bohr at q = 0.5681, E-EF = 18.183 eV
(a) q = 0.4 1/bohr, z = 0.3+0.1i Ha: Im(-1/eps) states 0.34754259, formula 0.34754259
(a) plasmon energy: states 0.53631031, formula 0.53631031 Ha
(a) plasmon weight: states 0.60898461, formula 0.60898461 Ha
(b) f-sum: pi wp^2/2 = 0.336659; q=0.4: 0.336659 (pairs 0.010054); q=1.2: 0.336659 Ha^2
(c) gamma = 0.1 Ha, E-EF = 30 eV, k = 1.68496 1/bohr, Im Sigma = -0.1182148 Ha
(c) 1/lambda [1/bohr]: double integral 0.1403174, golden rule 0.1403174
(c) 1/lambda [1/bohr]: -2ImSigma/k 0.1403174, swapped order 0.1403174
(c) largest GW kernel on forbidden states: 1.1e-10
E-EF[eV] k[1/bohr] pl[1/A] pairs[1/A] total[1/A] contour[1/A] lambda[A] -ImS[eV] tau[fs] k*lambda
    2 0.8838 0.00000 0.00566 0.00566 0.00566 176.655 0.0360 9.1364 295.0
   10 1.1701 0.00000 0.06195 0.06195 0.06195 16.143 0.5219 0.6306 35.7
   25 1.5721 0.11607 0.17665 0.29272 0.29272 3.416 3.3133 0.0993 10.1
   50 2.0758 0.14452 0.13865 0.28316 0.28316 3.532 4.2321 0.0778 13.9
  100 2.8256 0.11682 0.08276 0.19958 0.19958 5.010 4.0603 0.0811 26.8
  300 4.7627 0.06240 0.03084 0.09324 0.09324 10.725 3.1973 0.1029 96.5
 1000 8.6100 0.02620 0.00961 0.03582 0.03582 27.920 2.2203 0.1482 454.3
100 eV: E = 3.99200 Ha, 1/(pi E) = 0.079737 1/Ha
100 eV: q-,q+ at omega_p = 0.16889, 5.48231 1/bohr
100 eV: q-,q+ at E-EF = 2.02927, 3.62193 1/bohr
100 eV: plasmon window q = 0.17364 to 0.62283 1/bohr, omega(lo) = 12.941 eV
100 eV: integrals plasmon 0.77528, pairs 0.54927 Ha; 1/lambda = 0.105616 1/bohr
(e) J = 0.76188 bohr^3; E-EF = 0.02 eV: rate 3.28249e-07, law 3.29025e-07 1/a.u.
(e) tau*(E-EF)^2 = 29.41 fs eV^2
(f) toy ReS = -0.4/(1+k^2) - 0.25 sin E + 0.05 kE, -ImS = 1e-3 (1+0.1kE), k = 2
(f) E0 = 1.867710 Ha, Z = 1.209398, vg = 2.609138 a.u., Gamma = 3.322318e-03 Ha
(f) 2 Im k = 1.273339e-03, Gamma/vg = 1.273339e-03, formula = 1.273339e-03 1/bohr
```
